# Silicon-Hydrogen-Chlorine Gas Equilibrium over Solid Silicon from Two Element Potentials

## The decision

A model of silicon epitaxy must decide, for each temperature and feed, whether the gas deposits silicon or etches it, and how much. The calculation needs the equilibrium gas composition over the wafer. If silicon is carried as a third unknown beside hydrogen and chlorine, the solver must also find out how much solid there is. If solid silicon is known to remain, its chemical potential is already fixed, and two unknowns suffice. The amount of solid then follows from a balance after the iteration.

This section derives the two-unknown method, proves that damped Newton iteration finds its unique root, and separates solver error from errors in the thermochemistry.

## From Gibbs energy to two unknowns

The gas is ideal and the solid is pure silicon, which dissolves no hydrogen or chlorine. Species $i$ contains $a_i$ silicon, $h_i$ hydrogen and $c_i$ chlorine atoms. At fixed temperature $T$ and total pressure $P$, equilibrium minimises

$$G=\sum_i n_i\mu_i+n_s\mu_s,\qquad \mu_i=\mu_i^\circ+RT\ln p_i ,$$

at fixed numbers of atoms. Here $n_s$ is the amount of solid, and $p_i$ inside a logarithm is the partial pressure divided by 1 bar. By the Gibbs-Duhem relation $\sum_i n_i\,d\mu_i=0$ at fixed $T,P$, so $dG=\sum_i\mu_i\,dn_i+\mu_s\,dn_s$. One multiplier $\lambda$ per element gives

$$\mu_i=a_i\lambda_{\rm Si}+h_i\lambda_{\rm H}+c_i\lambda_{\rm Cl},\qquad \mu_s=\lambda_{\rm Si}.$$

The second equation holds because $n_s>0$ can vary in both directions. With no solid left it is lost, and $\lambda_{\rm Si}$ becomes a third unknown.

Measure the other two potentials from half a molecule of H$_2$ or Cl$_2$ at 1 bar:

$$x=\frac{\lambda_{\rm H}-\frac12\mu^\circ_{\rm H_2}}{RT},\qquad
y=\frac{\lambda_{\rm Cl}-\frac12\mu^\circ_{\rm Cl_2}}{RT}.$$

Let $g_i$ be the free energy of formation from Si(s), H$_2$ and Cl$_2$, divided by $RT$:

$$g_i=\frac{\mu_i^\circ-a_i\mu_s-\frac12h_i\mu^\circ_{\rm H_2}-\frac12c_i\mu^\circ_{\rm Cl_2}}{RT}.$$

Inserting $\mu_i$ in the equilibrium condition and subtracting the reference terms leaves

$$\boxed{\ln p_i=-g_i+h_ix+c_iy.}$$

Silicon has vanished from the unknowns but not from the gas: its potential is inside $g_i$.

## The two residuals

Silicon vapour has $h=c=0$, so its pressure $p_v=e^{-g_{\rm Si}}$ depends on temperature alone. Call all other species carriers, and define over them

$$S=\sum_i p_i,\qquad H=\sum_i h_ip_i,\qquad C=\sum_i c_ip_i .$$

The total pressure requires $S=P-p_v$, hence $P>p_v$. Neither hydrogen nor chlorine enters the solid, so the gas keeps the atom ratio $r={\rm Cl/H}$ of the feed, and $C=rH$. In logarithmic form,

$$F_1=\ln\frac{S}{P-p_v}=0,\qquad F_2=\ln\frac{C}{rH}=0 .$$

The logarithms matter. Suppose one species $p=e^{-g+mx}$ dominates. Newton's method on $p-P=0$ changes $x$ by $(P/p-1)/m$. If $p\ll P$ this step is exponentially large; if $p\gg P$ it is close to $-1/m$, and the approach is slow. On $\ln(p/P)=0$ the step is $-\ln(p/P)/m$, which solves the one-species problem at once.

For the Jacobian, $\partial p_i/\partial x=h_ip_i$ and $\partial p_i/\partial y=c_ip_i$. Write $\langle q\rangle=\sum_i q_ip_i/S$, so that $H=S\langle h\rangle$ and $C=S\langle c\rangle$. Then

$$J=\begin{pmatrix}
\langle h\rangle & \langle c\rangle\\[2pt]
\dfrac{\langle hc\rangle}{\langle c\rangle}-\dfrac{\langle h^2\rangle}{\langle h\rangle} &
\dfrac{\langle c^2\rangle}{\langle c\rangle}-\dfrac{\langle hc\rangle}{\langle h\rangle}
\end{pmatrix}.$$

Multiplying out,

$$\det J=\frac{\langle h\rangle\langle c^2\rangle}{\langle c\rangle}-2\langle hc\rangle+\frac{\langle c\rangle\langle h^2\rangle}{\langle h\rangle}
=\langle h\rangle\langle c\rangle\left\langle\left(\frac{c}{\langle c\rangle}-\frac{h}{\langle h\rangle}\right)^2\right\rangle .$$

The last average is a sum of squares. It would vanish only if all carriers had the same ratio $c_i/h_i$, which H$_2$ and Cl$_2$ together exclude. Therefore $\det J>0$ everywhere, and the Newton step $d=-J^{-1}F$ always exists. At 300 random points, a finite-difference determinant agreed with this formula within $2.6\times10^{-9}$; the smallest value met was 1.06.

## One root, and a bounded search

**Uniqueness.** For any nonzero direction $u=(u_1,u_2)$, the second derivative of $S$ is $\sum_i p_i(u_1h_i+u_2c_i)^2$. This is positive because the vectors $(h_i,c_i)$ span the plane, so $S$ is strictly convex. Its gradient is $(H,C)$, which at a root equals $H(1,r)$. If $z=(x,y)$ and $z'$ were two different roots, strict convexity would give

$$S(z')>S(z)+H(1,r)\cdot(z'-z).$$

Both roots have $S=P-p_v$, so $(1,r)\cdot(z'-z)<0$. Exchanging the roots gives the opposite sign. There is at most one root.

**Boundedness.** Consider all points with $|F|$ below some fixed value. There $S$ is bounded above and below by positive numbers, and so is $C/H$. Since $S\ge p_{\rm H_2}=e^{2x}$ and $S\ge p_{\rm Cl_2}=e^{2y}$, both potentials are bounded above. If $x\to-\infty$, every term of $H$ tends to zero, because each contains at least one factor $e^x$ and $y$ is bounded above. The bounded ratio $C/H$ then forces $C\to0$. Each carrier has at least one H or Cl atom, so $S\le H+C\to0$, a contradiction. The case $y\to-\infty$ is the same with $H$ and $C$ exchanged. The set is therefore closed and bounded.

This argument needs one carrier containing H but no Cl, and one containing Cl but no H; either may contain silicon. It also needs $0<r<\infty$. A gas free of hydrogen or of chlorine has one unknown fewer.

## Why the damped iteration converges

Along a unit direction $u$, the second derivative of $\ln S$ is the variance of $u_1h_i+u_2c_i$ with weights $p_i/S$. For $\ln C$ and $\ln H$ the weights are $c_ip_i/C$ and $h_ip_i/H$. In the present species list each vector $(h_i,c_i)$ has length at most 4, so each variance lies between 0 and 16. The second derivative of $F_1$ is one such variance, and that of $F_2$ is a difference of two. Their combined length is at most $16\sqrt2$.

Taylor's formula with $Jd=-F$ then gives, for a fraction $t$ of the Newton step,

$$|F(z+td)-(1-t)F(z)|\le \tfrac12\,16\sqrt2\,t^2|d|^2=8\sqrt2\,t^2|d|^2 .$$

In 900 trials, three step fractions at each random point, the remainder used at most 0.128 of this bound.

Start with $t=1$ and halve it until

$$|F(z+td)|\le(1-\sigma t)|F(z)|,\qquad \sigma=10^{-4}.$$

On the bounded set defined by the starting residual $|F_0|$, $J^{-1}$ is continuous, so its norm has a finite maximum $K$ and $|d|\le K|F|$. The remainder bound gives

$$|F(z+td)|\le(1-t)|F|+8\sqrt2\,t^2K^2|F|^2 .$$

The acceptance rule is therefore satisfied whenever

$$t\le\frac{1-\sigma}{8\sqrt2\,K^2|F|}.$$

Since $|F|\le|F_0|$, halving never takes $t$ below a fixed positive value $t_*$. Each step multiplies the residual by at most $1-\sigma t_*$, so $|F|\to0$. The iterates stay in a closed bounded set and every limit point is a root. This proves that a root exists, and uniqueness makes the whole sequence converge to it.

Once $8\sqrt2K^2|F|\le1-\sigma$, the full step is accepted and

$$|F_{\rm new}|\le8\sqrt2\,K^2|F|^2 ,$$

which is quadratic convergence.

The procedure is:

1. Compute $g_i(T)$, $p_v$ and $r$, and choose any finite $x,y$.
2. Form $\ln S$, $\ln H$ and $\ln C$, taking the largest exponent out of each sum to avoid overflow.
3. Solve $Jd=-F$ and backtrack as above.
4. Stop when $|F|$ is below the tolerance, here $10^{-11}$.
5. Find the silicon gained or lost, and confirm that solid remains.

## The silicon balance

Let $\rho$ be the Si/Cl atom ratio in the equilibrium gas and $\rho_f$ that in the feed. All the chlorine stays in the gas. A feed with $N_{\rm Cl}$ chlorine atoms brings $\rho_fN_{\rm Cl}$ silicon atoms and the gas keeps $\rho N_{\rm Cl}$. The deposited fraction of the supplied silicon is

$$\eta=\frac{\rho_fN_{\rm Cl}-\rho N_{\rm Cl}}{\rho_fN_{\rm Cl}}=1-\frac{\rho}{\rho_f}.$$

Negative $\eta$ means etching. The initial solid plus the gain must be positive; otherwise the solid is used up and the assumption $\lambda_{\rm Si}=\mu_s$ fails.

## Example: trichlorosilane in hydrogen

Take 3 mol % SiHCl$_3$ in H$_2$ at 1400 K and 760 Torr. One mole of feed holds $3(0.03)=0.09$ mol Cl and $0.03+2(0.97)=1.97$ mol H, so $r=0.04569$. Formation enthalpies $\Delta H$ and entropies $\Delta S$ are rough, rounded high-temperature values for the real species; all are listed in the numerical output. For SiHCl$_3$,

$$g=\frac{-495000-1400(-105)}{8.314\times1400}=-29.90 .$$

Start from $x=y=0$. SiCl$_4$, with $-g=41.064$, dominates both $S$ and $C$; SiHCl$_3$ dominates $H$. Hence

$$F_1\approx41.05,\qquad F_2\approx\ln4+41.064-29.896-\ln0.04569=15.64,$$

and $|F|=43.9$. With single dominant species the Jacobian rows are $(0,4)$ and $(0,4)-(1,3)=(-1,1)$. The Newton equations $4d_y=-41.05$ and $-d_x+d_y=-15.64$ give $d_y=-10.26$ and $d_x=5.38$, the first step of the full calculation. The third step is halved once. After eight steps, $x=-0.027399$ and $y=-11.815294$.

For HCl the boxed equation gives $\ln p=8.883-0.027-11.815=-2.960$, using the unrounded potentials in the sum. This is 0.0518 bar, or 38.9 Torr. The main pressures are:

| Species | Pressure (Torr) |
|---|---:|
| H$_2$ | 710 |
| HCl | 38.9 |
| SiCl$_2$ | 6.07 |
| SiHCl$_3$ | 2.84 |
| SiCl$_4$ | 1.53 |
| SiH$_2$Cl$_2$ | 0.565 |

Summed over all species, silicon atoms contribute 11.05 Torr and chlorine atoms 66.84 Torr. Thus $\rho=0.1653$, against $\rho_f=1/3$, and $\eta=1-3(0.1653)=0.504$. About half the supplied silicon can deposit. HCl binds 58 % of the chlorine without holding silicon in the gas. The other 42 % holds 0.395 silicon atoms per chlorine atom, more than the feed's 0.333, mainly because of SiCl$_2$. The gas therefore keeps $0.42(0.395)/0.333\approx0.50$ of the supplied silicon.

A separate minimisation of $G$ over mole numbers, with 1 mol of solid silicon added per mole of feed, tested this result. The largest relative pressure difference was $3.1\times10^{-12}$, and $\eta$ agreed to six decimals.

## Solver error

At the root, the tabulated pressures give

$$J\approx\begin{pmatrix}1.925&0.088\\-1.227&1.694\end{pmatrix},\qquad \det J\approx3.37 .$$

The norm of $J^{-1}$ is about 0.74. To first order, a residual $|F|$ leaves an error of at most $0.74|F|$ in the potentials. Because $|(h_i,c_i)|\le4$, the relative error of any pressure is at most about $3|F|$. A residual of $10^{-6}$ is already far below the uncertainty of the data.

With $K=0.74$ the local quadratic bound has coefficient $8\sqrt2K^2\approx6$. The observed residuals fall from $5.12\times10^{-4}$ to $4.67\times10^{-8}$, a coefficient of 0.18, well inside the bound.

Tests from 289 starts, with $x$ and $y$ between $-60$ and 20, all reached the same root within $10^{-12}$, in at most 10 steps. The damped method also converged in 300 random cases between 900 and 1600 K, 0.001 and 10 bar, and Cl/H from $10^{-4}$ to 100.

Undamped logarithmic Newton also converged from all 289 starts. Damping thus supplies the proof of convergence here, not a visible rescue. Without logarithms, undamped Newton failed to converge within 100 steps from 280 of the same starts. Damping helps that form, but only partly: with halving allowed to continue to very small fractions, it converges within 100 steps from about half of the starts, and most of the others meet a numerically singular Jacobian. In this example the logarithmic residual gains more than damping alone.

## A second feed: deposition or etching

For SiCl$_4$ in H$_2$, $\rho_f=1/4$. Deposition changes to etching when $\sum_i(4a_i-c_i)p_i=0$. Keeping the main species,

$$p_{\rm HCl}\approx2p_{\rm SiCl_2}+p_{\rm SiHCl_3}+2p_{\rm SiH_2Cl_2}.$$

HCl takes chlorine away from silicon and favours deposition. The species on the right hold more silicon per chlorine than the feed and favour etching. At 1400 K and 760 Torr the calculated crossover is at 9.4 mol % SiCl$_4$. At 0.8 and 1.2 times that fraction, the solid changes by $+0.035$ and $-0.024$ of the supplied silicon; direct minimisation of $G$ confirms both signs and amounts.

Two limits show the structure. With no hydrogen, SiCl$_4$ + Si(s) $\rightleftharpoons$ 2SiCl$_2$ has equilibrium constant $e^{2(18.814)-41.064}=0.0322$ in bar. Neglecting other species, $p_{\rm SiCl_2}^2=0.0322\,(1.013-p_{\rm SiCl_2})$ gives 0.165 bar of SiCl$_2$ and 0.848 bar of SiCl$_4$. Then $\rho=1.013/3.722=0.272>1/4$, so the gas etches.

At the other end, as the chlorine content tends to zero, hydrogen still forms a little SiH$_4$, about $8\times10^{-4}$ Torr. Then $\rho\to\infty$, and the gas etches again, very weakly. The crossover at 9.4 % was the only sign change found on a 60-point scan from 1 to 95 mol %; it is not the only one at all dilutions.

## Data error and the real reactor

Raising one formation enthalpy by 5 kJ/mol, with all else held, changes its $g$ by 0.43. For HCl this lowers $\eta$ by 0.169. The mechanism can be followed by hand. Hold $x$ and the total chlorine pressure fixed. HCl becomes less stable, so $y$ must rise by about 0.115 to place the same chlorine. SiCl$_2$ then grows by $e^{2(0.115)}$, SiHCl$_3$ by $e^{3(0.115)}$ and SiCl$_4$ by $e^{4(0.115)}$. Silicon in the gas rises from 11.05 to about 14.8 Torr, and $\eta$ falls to about 0.33, in agreement with the full calculation.

The same change for SiCl$_2$ raises $\eta$ by 0.052, and for SiHCl$_3$ by 0.013. The root-sum-square over all species is 0.18. The 5 kJ/mol is a probe, not an estimate of the uncertainty of the best available data. If the inputs are uncertain by about this much, $\eta$ deserves one significant figure. Per kJ/mol, the enthalpy of HCl has the largest effect, but it is known to about 0.1 kJ/mol, so in practice the uncertainty comes from the silicon chlorides. Published formation enthalpies of SiCl$_3$ differ by tens of kJ/mol; lowering the value used here by 60 kJ/mol changes $\eta$ from 0.504 to 0.486.

The following omissions in the equilibrium model have smaller effects. Adding Si$_2$Cl$_6$ and SiHCl changes $\eta$ by $-6\times10^{-4}$. A heat-capacity difference of 10 J/(mol K), acting from 1300 K, shifts a formation free energy by 0.04 kJ/mol. For a rough second virial coefficient of 100 cm$^3$/mol, gas non-ideality is of relative size $9\times10^{-4}$. The pressure on the solid changes its potential by $10^{-4}RT$.

A few per cent or less of trichlorosilane in hydrogen, near 1400 K and atmospheric pressure, is a usual regime for silicon epitaxy. One assumption that a flowing reactor can break is complete contact between gas and wafer. Let the excess silicon concentration $\Delta c$ in a channel of height $b$ diffuse through a layer of thickness $\delta$ with diffusivity $D$. If the profile in the layer is steady, the gas outside it is well mixed and the composition at the wafer is fixed, then $d\Delta c/dt=-D\,\Delta c/(\delta b)$, and after time $\tau$ the share of the equilibrium yield reached is $1-e^{-D\tau/(\delta b)}$. Rough values $D=5$ cm$^2$/s, $\delta=1$ cm, $b=2$ cm and $\tau=0.5$ s give $1-e^{-1.25}\approx0.7$, lowering the deposited fraction from about 0.5 to about 0.4. Slow surface reactions would lower it further.

The SiCl$_4$ crossover needs more caution. In practice etching sets in at roughly a quarter mole fraction, near 1500 K, well above the 9.4 % found here at 1400 K. The difference in temperature does not explain the gap: with the same inputs, the calculated crossover falls to 7.5 % at 1500 K. The crossover is sensitive to the data: lowering the formation enthalpy of HCl by 5 kJ/mol moves the 1400 K value to 21 %. That shift is far larger than the real uncertainty for HCl, however. Standard 298 K table values, carried up with harmonic heat capacities, give about 10 % at 1400 K and 8 % at 1500 K, so the rounding of the inputs does not close the gap. Errors in the tabulated silicon chlorides and departure of a real reactor from equilibrium both remain possible; this calculation does not separate these two causes. Near the crossover the yield changes by only 0.059 between 0.8 and 1.2 times the critical feed, so a modest error in $\rho$ moves the critical feed a long way. These inputs show that a crossover exists, but they should not be used to set a process limit.

## Computed results

```
T = 1400 K, P = 760.0 Torr, SiHCl3 in feed = 3.0 %, Cl/H = 0.04569
species  dH(kJ/mol)  dS(J/mol/K)  g=dG/RT   p(Torr)
H2              0           0        0.000   7.1007e+02
HCl           -95           6       -8.883   3.8878e+01
SiCl4        -660        -130      -41.064   1.5271e+00
SiHCl3       -495        -105      -29.896   2.8381e+00
SiH2Cl2      -325         -95      -16.494   5.6511e-01
SiH3Cl       -150         -90       -2.062   4.0134e-02
SiH4           20        -100       13.745   7.2101e-04
SiCl3        -330         -35      -24.140   9.2295e-03
SiCl2        -170          35      -18.814   6.0715e+00
SiCl          190         100        4.295   7.5560e-05
H             225          60       12.113   4.0043e-03
Cl            125          60        3.522   1.6371e-04
Cl2             0           0        0.000   4.0970e-08
Si            445         140       21.391   3.8457e-07
Newton from x=y=0, steps needed: 8
 step 0: x=0.000000 y=0.000000 |F|=4.39e+01 t=0
 step 1: x=5.377674 y=-10.262873 |F|=1.09e+01 t=1
 step 2: x=0.251322 y=-9.162132 |F|=7.62e+00 t=1
 step 3: x=2.067810 y=-9.871954 |F|=4.93e+00 t=0.5
 step 4: x=0.148615 y=-11.446835 |F|=6.01e-01 t=1
 step 5: x=-0.025831 y=-11.782443 |F|=5.46e-02 t=1
 step 6: x=-0.027375 y=-11.814978 |F|=5.12e-04 t=1
 step 7: x=-0.027399 y=-11.815294 |F|=4.67e-08 t=1
 step 8: x=-0.027399 y=-11.815294 |F|=4.95e-16 t=1
Si/Cl atom ratio: gas 0.16534, feed 0.33333
deposited Si fraction: potentials 0.503967, direct G 0.503967
largest relative pressure difference, two methods: 3.1e-12
det J: smallest 1.058, identity error 2.6e-09
largest used share of Newton remainder bound: 0.128
starts 289 (x,y from -60 to 20): damped all converge, max steps 10, smallest t 0.5
root spread over starts: 8.7e-13
undamped failures in 100 steps: log form 0, raw form 280
300 random cases (900-1600 K, 0.001-10 bar, Cl/H 1e-4 to 100): max steps 10
SiCl4 feed crossover to etching: 9.37 mol %
solid gain per feed Si at 0.8 and 1.2 of crossover: 0.0350, -0.0240
dH(HCl) + 5 kJ/mol changes deposited fraction by -0.1687
dH(SiCl2) + 5 kJ/mol changes deposited fraction by +0.0523
dH(SiHCl3) + 5 kJ/mol changes deposited fraction by +0.0130
root-sum-square of all such changes: 0.1771
omitted Si2Cl6, SiHCl: 1.86e-03, 1.51e-02 Torr; fraction change -5.61e-04
heat-capacity drift (10 J/mol/K, from 1300 K): -0.0375 kJ/mol
non-ideality BP/RT (|B| about 100 cm3/mol): 8.7e-04
pressure on solid VP/RT (V about 12 cm3/mol): 1.0e-04
transport: D=5 cm2/s, layer=1 cm, height=2 cm, time=0.5 s
share of equilibrium yield reached: 0.713; deposited fraction then 0.360
```
